\section*{Response of an edge grain in a copper line}

\subsection*{Question}

A flat copper wiring line has a straight, bare side edge. Its grains are columnar: each boundary runs through the full thickness, perpendicular to the plane of the line, so the grain structure is two-dimensional. One grain touches the side edge along a single segment. Its boundaries meet the edge at right angles, and inside the line it has $m=2$ triple junctions. This is the reference state.

The following premises hold unless a part changes them.
\begin{itemize}
\item All grain boundaries have the same energy $\gamma$ per area and the same mobility $M$. A boundary moves towards its centre of curvature with speed $M\gamma$ times its curvature.
\item Triple junctions and edge contacts are in mechanical equilibrium at every moment.
\item The free edge is immobile, and all grains have the same surface energy there.
\item Curvature is the sole driving force, and nothing pins the boundaries.
\end{itemize}

The product $K=M\gamma$ has the assumed value 0.5 $\mu\mathrm{m}^2/\mathrm{s}$ at 600 K. The grain area is $A=$ 40 $\mu\mathrm{m}^2$. The numerical answers belong to this model line.

Find $dA/dt$ in the reference state. Then predict the sign and size of the response to each change below, first by reasoning and then by calculation. Each change starts from the reference state.
\begin{enumerate}
\item[(a)] The grain is twice as large in both in-plane directions, with the same shape. (3 marks)
\item[(b)] Neighbour switching raises $m$ to 3, or to 4. (3 marks)
\item[(c)] The grain's free surface has a lower energy than that of its neighbours. The difference is an assumed fraction 0.1 of $\gamma$. (5 marks)
\item[(d)] The two boundaries that run outward from the triple junctions have an energy $\gamma'=\rho\gamma$, with the assumed ratio $\rho=$ 1.1, or alternatively $\rho=$ 0.9. (5 marks)
\item[(e)] The grain sits in a square corner at the end of the line and touches both free edges. (4 marks)
\item[(f)] The temperature is raised to 620 K. The product $K$ follows an Arrhenius law with an assumed activation energy $Q=$ 1.0 eV, and the ratios of all interfacial energies stay fixed. (4 marks)
\end{enumerate}

\subsection*{The governing result (6 marks)}

Walk counterclockwise round the grain, with arc length $s$. Let $\kappa$ be the rate at which the direction of travel turns to the left per unit length. It is positive where a boundary bulges out of the grain. Such a boundary moves inward, so its outward normal velocity is $-K\kappa$. The free edge does not move, and the area therefore changes at the rate
\begin{equation}
\frac{dA}{dt}=-K B,\qquad B=\int_{\mathrm{gb}}\kappa\,ds ,
\label{rate}
\end{equation}
where the integral covers the grain boundaries alone. The number $B$ is the total bend of the boundaries.

One full circuit turns the direction of travel by $2\pi$. Four contributions make up this sum:
\begin{itemize}
\item the bend $B$ of the boundaries;
\item a turn $\pi-\theta$ at each of the $m$ triple junctions, where $\theta$ is the angle inside the grain;
\item a turn $\pi-\varphi$ at each of the two edge contacts, where $\varphi$ is the angle inside the grain;
\item the turn $\chi$ of the free edge itself along the grain, which is zero for a straight edge.
\end{itemize}
Hence
\begin{equation}
B+m(\pi-\theta)+2(\pi-\varphi)+\chi=2\pi .
\label{turn}
\end{equation}
Solving for $B$ and inserting it in (\ref{rate}) gives
\begin{equation}
\frac{dA}{dt}=K\left[m(\pi-\theta)-2\varphi+\chi\right].
\label{general}
\end{equation}

Three equal tensions balance at $\theta=2\pi/3$. Equal surface energies on both sides of an edge contact leave no net pull along the edge if $\varphi=\pi/2$. With a straight edge, $\chi=0$, the result is
\begin{equation}
\frac{dA}{dt}=\frac{\pi}{3}K\,(m-3).
\label{edge}
\end{equation}

\textbf{Check by reflection.} A grain in the interior with $n$ triple junctions has no edge contacts. The same count of turns then gives the von Neumann--Mullins law,
\begin{equation}
\frac{dA_{\mathrm{in}}}{dt}=K\left[n(\pi-\theta)-2\pi\right]=\frac{\pi}{3}K\,(n-6).
\label{vnm}
\end{equation}
Reflect the edge grain in the free edge. The right angles make each boundary join its mirror image without a kink, so the doubled figure is an interior grain with $m=n/2$ and $A=A_{\mathrm{in}}/2$. Half of (\ref{vnm}) gives $dA/dt=(\pi/3)K(n/2-3)$, which is (\ref{edge}).

\textbf{Reference value.} For $m=2$ the bend is $B=\pi/3$. The boundaries bulge outward on balance, and the grain shrinks:
\begin{equation}
\frac{dA}{dt}=-\frac{\pi}{3}K= -0.524\ \mu\mathrm{m}^2/\mathrm{s}.
\label{ref}
\end{equation}
If it keeps its two junctions, it loses half its area in $A/(2|dA/dt|)=$ 38.2 s.

\subsection*{(a) A larger grain of the same shape}

\textbf{Reasoning.} Doubling all lengths halves the curvature at corresponding points, so each piece of boundary moves at half the speed. The boundary is also twice as long. The two factors cancel in the swept area per time, and the predicted change of $dA/dt$ is zero. The larger grain has four times the area to lose, so its time to lose half of it should rise fourfold.

\textbf{Calculation.} Equation (\ref{general}) contains angles and the number of junctions, but no length. The rate stays at −0.524 $\mu\mathrm{m}^2/\mathrm{s}$. With the fourfold area $A'$ the time to lose half the area becomes
\begin{equation}
t_{1/2}=\frac{A'}{2\,|dA/dt|}= 153\ \mathrm{s},
\end{equation}
again for a grain that keeps its two junctions.

\subsection*{(b) More triple junctions}

\textbf{Reasoning.} Each junction turns the path by $\pi/3$. An added junction takes over that much of the fixed total, and the boundaries have to bend outward by $\pi/3$ less. The reference grain has exactly this amount of bend. One added junction should stop its shrinkage, and a second should make it grow as fast as it shrank before.

\textbf{Calculation.} Equation (\ref{edge}) gives
\begin{equation}
m=3:\ \frac{dA}{dt}=0,\qquad
m=4:\ \frac{dA}{dt}=+\frac{\pi}{3}K= 0.524\ \mu\mathrm{m}^2/\mathrm{s}.
\end{equation}
A zero rate fixes the area and not the shape: at $m=3$ outward and inward bends may coexist, provided that they sum to zero.

The count may also be made in boundaries. An edge grain with $m$ junctions has $p=m+1$ grain boundaries, so (\ref{edge}) reads $dA/dt=(\pi/3)K(p-4)$. The threshold is three junctions or four boundaries.

\subsection*{(c) A cheaper free surface on the grain}

\textbf{Reasoning.} Energy is gained when the grain covers more of the edge, so the contacts are pulled outward along it. The angle $\varphi$ inside the grain falls below a right angle. By (\ref{general}) a smaller $\varphi$ raises $dA/dt$, and the shrinkage should slow down.

For the size, let $\sigma_g$ and $\sigma_n$ be the surface energies of the grain and its neighbours. At a contact, the grain's surface and the boundary's component along the edge pull towards the grain, and the neighbour's surface pulls away from it:
\begin{equation}
\sigma_g+\gamma\cos\varphi=\sigma_n
\quad\Rightarrow\quad
\cos\varphi=\beta,\qquad \beta=\frac{\sigma_n-\sigma_g}{\gamma}.
\label{young}
\end{equation}
To first order in $\beta$, each contact angle falls by $\beta$. Two contacts change the rate by $+2\beta K$, which is 19.1 percent of the reference magnitude.

\textbf{Calculation.} With $\varphi=\arccos\beta=$ 1.471 rad,
\begin{equation}
\frac{dA}{dt}=K\left[\frac{2\pi}{3}-2\arccos\beta\right]
=K\left[-\frac{\pi}{3}+2\arcsin\beta\right]
= -0.423\ \mu\mathrm{m}^2/\mathrm{s}.
\end{equation}
The grain still shrinks, and the magnitude of the rate is lower by 19.1 percent. The arcsine is odd in $\beta$, so a surface that is dearer by the same amount would speed up the shrinkage by the same amount.

\textbf{Threshold.} The rate vanishes at $\varphi=\pi/3$, hence at $\beta=1/2$. A two-junction grain grows if its surface is cheaper by more than half the boundary energy, as long as $\beta<1$ so that (\ref{young}) has a solution with $\varphi>0$.

\subsection*{(d) Stronger or weaker outer boundaries}

\textbf{Reasoning.} A larger tension in the boundary that leaves a junction outward draws the junction away from the grain. The angle $\theta$ becomes sharper, the turn $\pi-\theta$ grows, and less bend is left for the boundaries. The shrinkage should slow down for $\rho>1$ and speed up for $\rho<1$.

The force balance along the outer boundary is
\begin{equation}
2\gamma\cos\frac{\theta}{2}=\rho\gamma
\quad\Rightarrow\quad
\theta=2\arccos\frac{\rho}{2}.
\label{dihedral}
\end{equation}
Its derivative is
\begin{equation}
-\frac{d\theta}{d\rho}=\frac{1}{\sqrt{1-\rho^2/4}},
\label{slope}
\end{equation}
which is 1.15 at $\rho=1$. To first order, two junctions change the rate by $(\rho-1)K$ times twice this slope. For $\rho=$ 1.1 this is 22.1 percent of the reference magnitude.

\textbf{Calculation.} The edge contacts keep their right angles, because the grain's own boundaries and the surface energies are unchanged. Equation (\ref{general}) becomes
\begin{equation}
\frac{dA}{dt}=K\left[\pi-4\arccos\frac{\rho}{2}\right].
\end{equation}
For $\rho=$ 1.1 the angle is $\theta=$ 1.977 rad, and the rate is −0.406 $\mu\mathrm{m}^2/\mathrm{s}$. The magnitude has fallen by 22.4 percent. For $\rho=$ 0.9 the angle is $\theta=$ 2.208 rad, and the rate is −0.637 $\mu\mathrm{m}^2/\mathrm{s}$. The magnitude has risen by 21.7 percent.

The two responses differ in size because the slope (\ref{slope}) increases with $\rho$: a step up from $\rho=1$ acts more strongly than an equal step down.

\textbf{Threshold.} The rate vanishes when $\theta=\pi/2$, hence at $\rho=\sqrt{2}$.

\subsection*{(e) A grain in the corner of the line}

\textbf{Reasoning.} At a square corner the free edge itself turns by $\pi/2$. This turn is made by an immobile surface and costs no boundary bend. The bend required of the boundaries therefore drops from $\pi/3$ by $\pi/2$, which is more than the reference grain has. The boundaries must bulge inward on balance, and the grain should grow, at half the speed at which it shrank before.

\textbf{Calculation.} Setting $\chi=\pi/2$ in (\ref{general}), with the contact angles at both free edges still right angles, gives
\begin{equation}
\frac{dA}{dt}=\frac{\pi}{3}K\left(m-\frac{3}{2}\right).
\label{corner}
\end{equation}
For $m=2$ this is
\begin{equation}
\frac{dA}{dt}=+\frac{\pi}{6}K= 0.262\ \mu\mathrm{m}^2/\mathrm{s}.
\end{equation}
The sign has changed, although the number of junctions has not. Since $m$ is an integer, the bracket in (\ref{corner}) cannot vanish: under these premises a corner grain with $m\le 1$ shrinks, and one with $m\ge 2$ grows.

\subsection*{(f) A higher temperature}

\textbf{Reasoning.} The angles depend on ratios of interfacial energies, which are fixed. The bracket in (\ref{general}) is therefore unchanged, and heating acts through the positive factor $K$. The grain must go on shrinking, but faster. The logarithm of $K$ rises by
\begin{equation}
\frac{Q}{k_B}\left(\frac{1}{T_1}-\frac{1}{T_2}\right)
=\frac{Q\,(T_2-T_1)}{k_B T_1T_2}
<\frac{Q\,(T_2-T_1)}{k_B T_1^2},
\label{arr}
\end{equation}
where $T_1$ and $T_2$ are the old and new temperatures. The bound on the right is 0.645, so the rate should grow by a factor below 1.91.

\textbf{Calculation.} The left side of (\ref{arr}) gives the factor 1.87. Hence
\begin{equation}
\frac{dA}{dt}= -0.977\ \mu\mathrm{m}^2/\mathrm{s},
\end{equation}
and the time to lose half the area falls to 20.5 s. A grain with $m=3$ would keep its area at both temperatures, because its bracket is zero.

\subsection*{Summary of answers}

\begin{center}
\begin{tabular}{lcc}
\hline
State & $(dA/dt)/K$ at its temperature & $dA/dt$ ($\mu\mathrm{m}^2/\mathrm{s}$) \\
\hline
Reference, $m=2$ & $-1.05$ & $-0.524$ \\
(a) doubled lengths & $-1.05$ & $-0.524$ \\
(b) $m=3$ & $0$ & $0$ \\
(b) $m=4$ & $1.05$ & $0.524$ \\
(c) cheaper surface & $-0.847$ & $-0.423$ \\
(d) stronger outer boundaries & $-0.812$ & $-0.406$ \\
(d) weaker outer boundaries & $-1.27$ & $-0.637$ \\
(e) corner grain & $0.524$ & $0.262$ \\
(f) higher temperature & $-1.05$ & $-0.977$ \\
\hline
\end{tabular}
\end{center}

The terms in the bracket of (\ref{general}) add, so changes to different angles can be combined by adding their effects. With the cheaper surface of (c) and the stronger outer boundaries of (d) together, the rate is −0.306 $\mu\mathrm{m}^2/\mathrm{s}$, and the grain still shrinks.